# Why a large wafer self-bias need not stress the gate oxide

**A wafer in an rf-biased plasma reactor sits at a mean potential of minus several hundred volts. The gate oxides on it are a few nanometres thick and break down at a few volts. Why do they survive?**

An oxide responds to the difference between the potentials of its two faces. The self-bias is a potential of the wafer relative to the plasma, and both faces can share it. Whether they do depends on how each one is charged, so the currents from the plasma have to be followed to the silicon and to the gate separately.

## Two potentials, one difference

Let \(V_s\) be the potential of the silicon substrate and \(V_g\) that of a gate, both measured from the same point in the plasma. Write

\[
V_g=V_s+V_{ox},\qquad E_{ox}=\frac{V_{ox}}{t_{ox}},
\]

where \(t_{ox}\) is the oxide thickness. The field formula assigns the whole gate-to-substrate voltage to the oxide. Adding the same voltage to \(V_s\) and \(V_g\) leaves \(V_{ox}\) unchanged. Such a shift is called common-mode.

The substrate is connected to the rf generator through a blocking capacitor, which passes no steady current. When rf is applied, electrons reach the wafer more readily than ions, and negative charge collects until the mean current vanishes. The resulting self-bias appears across the sheath, between plasma and wafer, and across the blocking capacitor, between wafer and generator. On the path from plasma through gate to silicon, the gate oxide is in series with the sheath above the gate. It carries only the difference between that sheath's voltage and the voltage of the sheath above the exposed silicon.

The gate is also isolated for steady current, by its own oxide. It is joined to a conductor, the antenna, which collects charge from the plasma. The gate therefore seeks a potential at which its own mean current vanishes. If that potential equals the substrate's, the oxide carries no mean voltage. The stress comes from any mismatch between the two current balances.

## The current to a surface

Let the electrons be Maxwellian with temperature \(T\) expressed in volts, so that their thermal energy is \(eT\). Let \(n\) be the plasma density at the local sheath edge, \(\bar n\) its average over the exposed silicon, and \(r=n/\bar n\). Potentials are measured from the sheath edge where \(n=\bar n\).

If electrons in different zones are in Boltzmann equilibrium, \(n=\bar n\,e^{\phi/T}\), and the local sheath edge has potential

\[
\phi=T\ln r .
\]

A surface at potential \(V<\phi\) repels electrons. Only those with normal velocity above \(v_0\), where \(\tfrac12 m v_0^2=e(\phi-V)\), arrive. Their current density is

\[
J_e=en\int_{v_0}^{\infty}v\sqrt{\frac{m}{2\pi eT}}\;e^{-mv^2/2eT}\,dv .
\]

The integral of \(v\,e^{-mv^2/2eT}\) is \((eT/m)\,e^{-mv_0^2/2eT}\), so

\[
J_e=en\sqrt{\frac{eT}{2\pi m}}\;e^{(V-\phi)/T}.
\]

Now \(n=r\bar n\) and \(e^{-\phi/T}=1/r\). The factors of \(r\) cancel:

\[
J_e=J_{e0}\,e^{V/T},\qquad J_{e0}=e\bar n\sqrt{\frac{eT}{2\pi m}} .
\]

At a given surface potential, every zone receives the same electron current. A denser zone has more electrons, but its plasma is more positive and holds them back more strongly.

Ions of mass \(M\) enter the sheath at the Bohm speed \(\sqrt{eT/M}\) and all reach the surface. Their current density is \(rJ_+\), with \(J_+=e\bar n\sqrt{eT/M}\). Counting current as positive when it brings positive charge,

\[
J=rJ_+-J_{e0}\,e^{V/T},\qquad \frac{J_{e0}}{J_+}=\sqrt{\frac{M}{2\pi m}} .
\]

## The balance that sets the self-bias

Let \(V_s(t)\) be periodic, and let angle brackets denote an average over one rf cycle. Assume that the silicon is one equipotential and that part of it is exposed to the plasma. Neglect the small current going to the gates. The blocking capacitor requires zero mean current, summed over the exposed silicon. The average of \(r\) over that silicon is 1 by definition, hence

\[
J_+=J_{e0}\,\langle e^{V_s/T}\rangle. \tag{1}
\]

For \(V_s=V_{dc}+V_1\cos\omega t\), the constant factor \(e^{V_{dc}/T}\) comes out of the average. What remains is the modified Bessel function \(I_0(V_1/T)=\langle e^{(V_1/T)\cos\omega t}\rangle\). Taking the logarithm of (1) gives

\[
V_{dc}=-T\ln\frac{J_{e0}}{J_+}-T\ln I_0\!\left(\frac{V_1}{T}\right). \tag{2}
\]

The first term is the ordinary floating potential, present without rf. For \(V_1\gg T\), \(I_0(x)\approx e^x/\sqrt{2\pi x}\), and

\[
V_{dc}\approx -V_1-T\ln\frac{J_{e0}}{J_+}+\frac T2\ln\frac{2\pi V_1}{T}. \tag{3}
\]

The self-bias nearly equals the rf amplitude. The wafer approaches the plasma potential briefly once per cycle, and in that interval it collects the electrons that balance a whole cycle of ions.

## The balance that sets the oxide voltage

Let the antenna see the same rf sheath waveform and electron temperature as the silicon. The oxide capacitance is large enough, as shown below, that \(V_{ox}\) hardly changes during a cycle. The gate potential is then \(V_s(t)+V_{ox}\). With negligible leakage, its mean current must also vanish:

\[
rJ_+=J_{e0}\,\langle e^{(V_s+V_{ox})/T}\rangle
=J_{e0}\,\langle e^{V_s/T}\rangle\,e^{V_{ox}/T}. \tag{4}
\]

Dividing (4) by (1) removes \(J_+\), \(J_{e0}\) and the entire average over the rf waveform. What is left is \(r=e^{V_{ox}/T}\), or

\[
\boxed{V_{ox}=T\ln\frac{n}{\bar n}} \tag{5}
\]

Neither \(V_{dc}\) nor \(V_1\) appears, and the waveform need not be sinusoidal. In a uniform plasma \(V_{ox}=0\) at any self-bias. For a small density difference, \(V_{ox}\approx T(n-\bar n)/\bar n\), a fraction of the electron temperature.

The sign follows from the currents. A gate under dense plasma receives extra ions but no extra electrons at the same potential. It charges positively until it attracts enough electrons. A gate under thin plasma charges negatively.

The derivation needs each surface to stay below its local plasma potential, since otherwise the exponential overstates the electron current. For a gate this condition is \(V_s+V_{ox}<\phi\). By (5), \(V_{ox}=\phi\), so it reduces to \(V_s<0\). For exposed silicon it is \(V_s<\phi\), which is stricter where the plasma is thin.

## Numbers for a 5 nm oxide

Take \(T=3.0\) V (3 eV electrons), \(\bar n=3.0\times10^{10}\ \mathrm{cm^{-3}}\), singly charged ions of 40 u, and \(V_1=300\) V at 13.56 MHz. The gate oxide is 5.0 nm of SiO\(_2\) with relative permittivity 3.9. Half of the exposed silicon lies in a centre zone with \(r=1.25\), half in an edge zone with \(r=0.75\).

The current densities are \(J_+=1.293\ \mathrm{mA/cm^2}\) and \(J_{e0}=139.3\ \mathrm{mA/cm^2}\), so \(\ln(J_{e0}/J_+)=4.680\). With \(\ln I_0(100)=96.780\), equation (2) gives

\[
V_{dc}=-3.0\,(4.680+96.780)\ \mathrm V=-304.4\ \mathrm V .
\]

The oxide voltages are

\[
V_{ox}^{\rm centre}=3.0\ln1.25=0.669\ \mathrm V,\qquad
V_{ox}^{\rm edge}=3.0\ln0.75=-0.863\ \mathrm V,
\]

and the fields, with the whole voltage assigned to the oxide, are \(1.34\) and \(-1.73\) MV/cm. Band bending in the silicon takes part of this voltage, so these are upper limits. A rough breakdown field for SiO\(_2\) is 10 MV/cm, or 5 V across this film. The self-bias is some sixty times that voltage, while the larger oxide voltage is about a sixth of it.

The next table holds the plasma fixed and changes the rf. The mean potentials were found by averaging the currents over a cycle numerically and solving for zero mean current. The distorted waveform is \(300\cos\omega t+80\cos(2\omega t+0.7)\) volts.

| rf waveform | mean \(V_s\) (V) | centre \(V_{ox}\) (V) | edge \(V_{ox}\) (V) |
|---|---|---|---|
| none | −14.04 | 0.669 | −0.863 |
| 100 V | −106.03 | 0.669 | −0.863 |
| 300 V | −304.38 | 0.669 | −0.863 |
| distorted | −373.92 | 0.669 | −0.863 |

The common potential moves by 360 V and the oxide voltages do not move. The 300 V case also meets the condition on electron collection: the highest substrate potential is \(-304.4+300=-4.4\) V, below the edge plasma potential of \(-0.863\) V.

## Does the gate follow the rf?

Let the antenna have \(A=200\) times the area of the gate. Its capacitance to the substrate through the thick field oxide outside the gate is neglected; including it would reduce the voltage swings estimated here. The oxide capacitance per gate area is \(C_{ox}=0.691\ \mathrm{\mu F/cm^2}\). Between electron pulses the antenna collects ions for nearly a full period \(1/f\). At the centre this changes the oxide voltage by about

\[
\frac{A\,rJ_+}{fC_{ox}}
=\frac{200\times1.25\times1.293\times10^{-3}}{13.56\times10^6\times0.691\times10^{-6}}\ \mathrm V
=34.5\ \mathrm{mV}.
\]

Stepwise integration of the charging equations in time gives 31.3 mV. It is smaller because the electron pulse has a finite width, which shortens the time during which the gate charges positively.

The changing sheath field also moves charge on and off the antenna. Let \(U\) be the potential drop from the sheath edge to a point in the sheath, and \(E=dU/dx\). Poisson's equation, \(dE/dx=\rho/\varepsilon_0\), becomes \(E\,dE=(\rho/\varepsilon_0)\,dU\). Accelerating ions thin out, so \(\rho\le en\). With negligible field at the sheath edge,

\[
E\le\sqrt{\frac{2enU}{\varepsilon_0}} .
\]

The largest sheath voltage is \(300+304.4=604.4\) V. The surface charge \(\varepsilon_0E\), multiplied by \(A/C_{ox}\), gives an oxide voltage swing of at most 0.232 V at the centre. This current has zero mean, but it can offset the mean oxide voltage slightly. Electrons arrive in a short pulse, so the balance fixes \(V_{ox}\) during that pulse, and the cycle average can differ from (5) by up to the swing. For this antenna, hundreds of volts across the sheath thus leave a few tenths of a volt at most across the oxide by this route. With the field-oxide capacitance neglected, the bound grows in proportion to \(A\).

Both swings use \(C_{ox}\) alone, which holds when the silicon under the gate is accumulated or has an inversion layer that follows the rf. If it is depleted, its capacitance is in series with the oxide. For p-type silicon doped to \(10^{17}\ \mathrm{cm^{-3}}\), with flat band at zero and the gate at \(+0.669\) V, the small-signal series capacitance is about \(0.16\,C_{ox}\). The gate-to-substrate swings are then about six times larger, and the bound of about 1.4 V is no longer small compared with (5).

## When the bias does reach the oxide

**Unequal rf sheath voltages.** Suppose the plasma above one antenna oscillates differently, so that its sheath amplitude is \(V_1+\delta V_1\), with all else held fixed. The gate's mean potential then follows (2) with its own amplitude. Differentiating (3) with respect to \(V_1\) gives

\[
\delta V_{ox}\approx-\left(1-\frac{T}{2V_1}\right)\delta V_1 .
\]

A 1% excess is 3 V and shifts \(V_{ox}\) by \(-2.99\) V. At the edge the total is \(-3.85\) V, or \(-7.7\) MV/cm. For a fixed fractional non-uniformity this stress grows with the bias, so a large self-bias is harmless only if the rf sheath voltage is sufficiently uniform.

**Unequal electron temperatures.** A local temperature 10% higher, at the same sheath amplitude and sheath-edge potential, shifts \(V_{ox}\) by \(-0.60\) V. This is the change in (2) when \(T\) goes from 3.0 to 3.3 V. The large term \(-V_1\) in (3) does not depend on \(T\), so the shift remains on the scale of the temperature difference.

**A clamped substrate.** Suppose the mean substrate potential is held at its no-rf value of \(-14.04\) V while the gate sees the 300 V sheath oscillation. The gate alone then seeks \(-304.38\) V. The oxide would have to carry 290 V, a field of 581 MV/cm. It would break down long before reaching it. The gate's self-bias has the same size as before, but it is no longer common to both faces.

This is a limiting case with the plasma potential held fixed, not a model of an ordinary dc-grounded wafer. The silicon would rise 286 V above the plasma in every cycle and draw a mean electron current of about \(53J_+\). The plasma could sustain that only if very large walls collected a matching ion current. Otherwise the plasma potential rises with the wafer, and the voltage demanded of the oxide is far below 290 V.

**Abrupt turn-on.** Equation (5) describes the steady state. To establish the bias, the blocking capacitor must take up negative charge. Let its capacitance be \(c_b=0.050\) nF per cm\(^2\) of exposed silicon. In a uniform plasma with initially uncharged oxides, each area of antenna at first collects the same charge as an equal area of silicon. Once the gate is more negative than the substrate, it collects no more electrons than the silicon does. Its net negative charge per area therefore cannot exceed \(c_b|\Delta V_{dc}|\), apart from the small rf ripple of the bias itself, and

\[
|V_{ox}|\lesssim\frac{A\,c_b|\Delta V_{dc}|}{C_{ox}}
=\frac{200\times0.050\times10^{-3}\times290.3}{0.691}\ \mathrm V=4.20\ \mathrm V .
\]

Here both capacitances are in \(\mathrm{\mu F/cm^2}\). Integrating the charging equations with the full 300 V applied at once gives a peak of about 4.0 V, or 8.0 MV/cm. In this calculation the electron current is capped at its unretarded value whenever a surface rises above the plasma potential, and that potential is held fixed although the wafer at first rises far above it, as in the clamped case. The field-oxide capacitance is again neglected; with 500 nm of field oxide under the antenna the peak is about 1.4 V.

A slower start gives the gate time to adjust. Raise the amplitude linearly over 59.0 µs in the non-uniform plasma. Late in the ramp the bias changes at about \(300/59.0=5.1\) V/µs, so the silicon needs a net electron current of \(c_b\times5.1\ \mathrm{V/\mu s}=0.25\ \mathrm{mA/cm^2}\), a fraction \(s=0.20\) of \(J_+\). The left side of (1) becomes \((1+s)J_+\), and dividing (4) by it gives

\[
V_{ox}=T\ln\frac{r}{1+s}.
\]

At the edge this is \(-0.863-3.0\ln1.20=-1.4\) V. The time integration gives a peak magnitude of 1.40 V, after which the oxide relaxes to \(-0.863\) V.

## Leakage and work function

Leakage was neglected in (4). At the edge voltage, electrons would tunnel from the gate through a barrier of roughly 3.1 eV with an effective mass of roughly 0.42 electron masses. The semiclassical exponent is

\[
S=\frac{2}{\hbar}\int_0^{t_{ox}}\sqrt{2m_{ox}e\left(3.1\ \mathrm V-|V_{ox}|\frac{x}{t_{ox}}\right)}\,dx=54.2 .
\]

Weighting \(e^{-S}\) by the electron supply of a zero-temperature metal, and integrating numerically over electron energy, gives about \(5\times10^{-16}\ \mathrm{A/cm^2}\). The value is very sensitive to the rough inputs: an effective mass of 0.35 or 0.50 instead of 0.42 moves it up or down by about two orders of magnitude. The antenna delivers an ion current of \(200\times0.75\times1.293\ \mathrm{mA/cm^2}=0.194\ \mathrm{A/cm^2}\) per gate area, so leakage does not disturb the balance here.

A difference in work function between gate and silicon does not by itself add to (5). The current balances fix the electrostatic potentials just outside the exposed surfaces. If each conductor has the same work function there as at its face on the oxide, the difference between those potentials is also the voltage across the oxide, apart from band bending in the silicon, which the field formula neglects. That part can be large: for p-type silicon doped to \(10^{17}\ \mathrm{cm^{-3}}\) it takes about 0.49 V of the 0.669 V at the centre, leaving 0.36 MV/cm in the oxide, and about 0.15 V of the 0.863 V at the edge.

## Beside a real process

The plasma and oxide parameters are rough values for rf-biased etching of polysilicon gates. Equation (5) also requires some bare silicon in contact with the plasma. If oxide covers all of it, balance (1) does not apply. The gate oxides are then in series with the blocking capacitor, and part of the self-bias can remain across them.

The silicon must also conduct well enough to be one equipotential, because it carries current between the dense and thin zones. On a fully exposed 300 mm wafer, 775 µm thick, with a resistivity of 10 Ω cm, the resulting voltage drop in the silicon from centre to rim is about 0.8 V for the zones used here. It is comparable with the oxide voltages. It reduces them to about 0.2 V at the centre and \(-0.5\) V at the rim, and changes them little near the boundary between the zones. The drop is negligible if only about 1% of the silicon is exposed, or if the wafer is heavily doped throughout.
 The density variation of ±25% is large for a process meant to etch a wafer evenly; with ±5%, equation (5) gives about 0.15 V. A 5 nm oxide is thick for an advanced logic transistor. A thinner film has a higher field at the same \(V_{ox}\), and it leaks more, so the charge driven through it may matter more than the voltage.

Patterned wafers break the assumption that antenna and open silicon collect electrons equally. Ions arrive nearly along the surface normal, while electrons arrive over a wide range of angles and can be stopped by the walls of narrow resist openings. If a fraction \(g\) of the electron current gets through, the right side of (4) gains a factor \(g\), and

\[
V_{ox}=T\ln\frac{n}{\bar n}-T\ln g .
\]

For \(g=1/2\) the added voltage is \(3.0\ln2=2.1\) V, or 4.2 MV/cm, more than the density variation produced. If \(g\) is held fixed, this voltage too is independent of the self-bias. A reading of \(-300\) V on the wafer therefore does not by itself give the oxide stress. That requires the difference between the conditions under which gate and substrate collect their charge.
